NOISE OF TWO COUPLED FILM ELECTRODES: SHOT NOISE, THERMAL NOISE AND NOISE IMPEDANCE

1. System and conventions

Two films of a wiring metal lie in one electrolyte. A zero-resistance ammeter joins them and records the current I. A voltmeter records their common potential V against a reference electrode. Film 1 carries metastable pits: each pit opens, releases a finite anodic charge and closes. Film 2 has none. I treat this as a model pair, and I want to know what the ratio of the two noise spectra measures.

Besides the pits, each film exchanges electrons with one redox couple in the electrolyte. The couple is the same at both films, so they share one equilibrium potential. I measure V from that potential. One elementary event transfers n electrons at once, hence the charge ne, with e > 0.

My conventions:

• Ia is the anodic partial current and |Ic| the magnitude of the cathodic one. At equilibrium both equal the exchange current I0.
• The noise source i of a film is positive when it brings positive charge to the metal. An anodic event leaves electrons in the metal, so it counts as negative.
• I is positive when positive charge flows from film 1 to film 2 through the ammeter.
• The time factor is exp(jωt), with j² = −1 and ω = 2πf.
• Spectral densities are one-sided. For a stationary signal x with covariance c(t), S(f) = 2∫c(t)exp(−jωt)dt over all t, for f > 0. Since c is even, S(f) = 4∫c(t)cos(ωt)dt over t > 0.

The interface of a film is a charge-transfer resistance Rct in parallel with a capacitance C:

Z = Rct/(1 + jωRctC).

The electrolyte is one node, without ohmic drop. Both instruments are ideal and noiseless: the ammeter has no voltage across it and the voltmeter draws no current.

The results to derive are

(R1) 2ne(Ia + |Ic|) = 4kT/Rct at equilibrium,

(R2) S_V = 4kT Re Z for a single film at equilibrium,

(R3) Zn² = S_V/S_I = |Z1Z2|²(S1 + S2)/(|Z1|²S1 + |Z2|²S2) for the coupled pair,

where S1 and S2 are the spectra of the independent current sources i1 and i2. R1 and R2 need equilibrium. R3 does not: it takes any stationary sources, pits included, as long as the films respond linearly.

2. Route A: count the events, then solve the circuit

A1. Spectrum of one train of events. I hold the potential at equilibrium and let events of charge Q0 arrive independently at a mean rate r. In a short interval dt the number of events has the variance r dt, and the numbers in separate intervals are uncorrelated. The current therefore has the covariance

c(t) = Q0² r δ(t).

The integral over all t gives Q0²r, and the one-sided convention doubles it:

S = 2Q0²r = 2Q0 × (mean current).

A2. Two trains. Anodic and cathodic events form two independent trains with Q0 = ne. Their currents have opposite signs, but a covariance contains the square of the charge, so the spectra add:

S_i = 2ne(Ia + |Ic|) = 4neI0.

The net current vanishes at equilibrium, while its noise does not.

A3. The resistance from detailed balance. When the metal potential is raised by v, an anodic event gains the electrical energy nev relative to its reverse. With fixed concentrations at the interface, detailed balance requires

Ia/|Ic| = exp(nev/kT).

I differentiate the net current at v = 0, where Ia = |Ic| = I0:

d(Ia − |Ic|)/dv = I0 d[ln(Ia/|Ic|)]/dv = neI0/kT.

This slope is 1/Rct, so

Rct = kT/(neI0).

The way in which v is shared between the two partial currents has dropped out, since the ratio alone enters. Inserting neI0 = kT/Rct into A2 gives

2ne(Ia + |Ic|) = 4neI0 = 4kT/Rct,

which is R1.

A4. Release the potential. I now disconnect the film from everything except the voltmeter. The source i charges the capacitance and leaks through the resistance:

C dv/dt + v/Rct = i.

In the frequency domain v = Zi. Hence

S_V = |Z|²S_i = [Rct²/(1 + ω²Rct²C²)] × 4kT/Rct = 4kT Rct/(1 + ω²Rct²C²).

The real part of Z follows by multiplying numerator and denominator by 1 − jωRctC:

Re Z = Rct/(1 + ω²Rct²C²).

So S_V = 4kT Re Z, which is R2.

A5. Couple the two films. Both metals sit at the same V. The source i1 feeds the interface of film 1 and the ammeter. The interface of film 2 receives i2 and the ammeter current:

i1 = V/Z1 + I,
i2 = V/Z2 − I.

Adding the two lines removes I:

V = (i1 + i2) Z1Z2/(Z1 + Z2).

Putting this into the first line gives

I = i1 − (i1 + i2)Z2/(Z1 + Z2) = (Z1i1 − Z2i2)/(Z1 + Z2).

A6. Take spectra. The sources are independent, so their cross-spectrum is zero and each contributes the squared modulus of its own coefficient:

S_V = |Z1Z2|²(S1 + S2)/|Z1 + Z2|²,
S_I = (|Z1|²S1 + |Z2|²S2)/|Z1 + Z2|².

The minus sign in I has no effect on S_I. In the ratio |Z1 + Z2|² cancels, and R3 remains. If Z1 = Z2 = Z, numerator and denominator share the factor |Z|²(S1 + S2), and Zn = |Z| whatever the two source strengths are.

3. Route B: balance the stored charge, then probe the circuit from its outputs

Here I use neither the spectrum of a Poisson train nor the ratio of the partial currents. I start from the charge stored on an isolated film at temperature T.

B1. Equilibrium variance. Let Q = Cv be the deviation of the metal charge from its equilibrium value. The corresponding free energy is Q²/(2C), and the Boltzmann distribution is proportional to exp[−Q²/(2CkT)]. I take the charge step ne as small compared with √(CkT), so that Q may be treated as continuous in this distribution. Then

⟨Q²⟩ = CkT.

B2. Balance of the second moment. Cathodic events change Q by +ne at the rate b(Q), anodic events by −ne at the rate a(Q). The mean rate of change of Q² is

d⟨Q²⟩/dt = ⟨b[(Q + ne)² − Q²] + a[(Q − ne)² − Q²]⟩
= 2ne⟨Q(b − a)⟩ + (ne)²⟨a + b⟩.

For small deviations the net anodic current is linear in the potential:

ne(a − b) = v/Rct = Q/(RctC).

The mean of ne(a + b) is Ia + |Ic|, taken at equilibrium, because terms linear in Q average to zero. The balance becomes

d⟨Q²⟩/dt = −2⟨Q²⟩/(RctC) + ne(Ia + |Ic|).

The first term is the return towards equilibrium; the second is the spreading by single charge steps. In the stationary state they cancel. With ⟨Q²⟩ = CkT,

ne(Ia + |Ic|) = 2kT/Rct.

Twice this line is R1. The capacitance has cancelled. With Ia = |Ic| = I0 the line also yields Rct = kT/(neI0), which Route A had to obtain from detailed balance.

B3. Covariance in time. If the potential has the value v0 at time zero, its conditional mean obeys the linear law d⟨v⟩/dt = −⟨v⟩/(RctC) and decays as v0 exp[−t/(RctC)]. I multiply by v0 and average over the equilibrium distribution, where ⟨v0²⟩ = kT/C:

c(t) = (kT/C) exp[−|t|/(RctC)].

B4. Spectrum. By the Wiener–Khinchin theorem,

S_V = 4(kT/C)∫exp[−t/(RctC)]cos(ωt)dt, over t > 0.

The integral equals RctC/(1 + ω²Rct²C²), so

S_V = 4kT Rct/(1 + ω²Rct²C²) = 4kT Re Z,

which is R2. The current source that would produce this voltage across Z has the spectrum S_V/|Z|² = 4kT/Rct. By B2 this is 2ne(Ia + |Ic|). The shot-noise formula thus comes out as a result.

B5. An identity for the pair. Instead of solving for V and I with the noise sources running, I ask how the passive circuit responds to test signals applied where the instruments sit. In a test state the noise sources are off, a current Kk enters the interface of film k from the metal side, and the film has the potential Vk′ = ZkKk.

In the noise state the interface currents are V/Z1 = i1 − I and V/Z2 = i2 + I. I multiply each by the test potential of the same film and add. Because Vk′/Zk = Kk,

V1′(i1 − I) + V2′(i2 + I) = V(K1 + K2).

Rearranged, this is the reciprocity relation for the pair:

i1V1′ + i2V2′ = V(K1 + K2) + I(V1′ − V2′).

Two test states isolate V and I in turn.

B6. First test: a current at the voltmeter. I join the films by a wire and feed a current J into the joint from the electrolyte side. Then V1′ = V2′ = JZ1Z2/(Z1 + Z2) and K1 + K2 = J. The term with I vanishes, and

V = (i1 + i2)Z1Z2/(Z1 + Z2).

A source on either film moves V by the same amount, since the test potential is the same on both.

B7. Second test: a voltage at the ammeter. I replace the ammeter by a voltage source E with V1′ − V2′ = E and feed in no other current. Then K1 = −K2 = E/(Z1 + Z2), so

V1′ = EZ1/(Z1 + Z2),
V2′ = −EZ2/(Z1 + Z2).

The term with V vanishes, and

I = (Z1i1 − Z2i2)/(Z1 + Z2).

The test voltage divides in proportion to the impedances, and so do the weights of the two sources in I.

B8. The ratio. For independent sources the squared test potentials weight S1 and S2. Dividing the two spectra gives

Zn² = |Z1Z2|²(S1 + S2)/(|Z1|²S1 + |Z2|²S2),

which is R3. For Z1 = Z2 = Z both films have test potentials of equal modulus in either test. The source strengths then enter S_V and S_I through the same sum S1 + S2, and Zn = |Z|.

4. What each route assumes

Both routes assume
• stationary noise, and films that respond linearly with impedances Z1 and Z2;
• no correlation between i1 and i2;
• an electrolyte without ohmic drop, and ideal, noiseless instruments;
• for R1 and R2, one redox couple at equilibrium, events of the single charge ne, and an interface made of Rct and C in parallel.

Route A also assumes
• that events at fixed potential are independent, so that each direction forms a Poisson train;
• that detailed balance fixes the ratio of the partial currents at fixed interface concentrations;
• that the same source spectrum applies once the potential is free to move.

Route B also assumes
• that the stored charge follows the Boltzmann distribution with the energy Q²/(2C), and that the step ne is small on the scale √(CkT);
• that the jump rates depend on the present charge alone, which justifies the moment balance and the exponential decay of the conditional mean;
• that each film is a two-terminal impedance, which gives the reciprocity relation.

The routes therefore reach R1 from different sides. Route A knows the noise of the events and finds the resistance from the rates. Route B knows the thermal variance and finds the noise that must sustain it.

5. A check on the coupled pair at equilibrium

Without pits, R1 gives S1 = 4kT/Rct,1 and S2 = 4kT/Rct,2. For each film 1/Rct = Re(1/Z), and |Z|²/Rct = Re Z. The spectra of A6 then become

S_V = 4kT Re[Z1Z2/(Z1 + Z2)],
S_I = 4kT Re[1/(Z1 + Z2)].

The voltmeter sees the two films in parallel, the ammeter sees them in series, and each reads the thermal noise of what it sees. This ties R3 to R2: the coupled pair obeys the thermal law at both ports.

6. Which film does Zn describe?

I invert R3 and define the share of each source, w1 = S1/(S1 + S2) and w2 = S2/(S1 + S2):

1/Zn² = w1/|Z2|² + w2/|Z1|².

The shares are positive and add to one, so Zn lies between |Z1| and |Z2|, or equals both if they coincide. The weights are crossed: the noise of film 1 multiplies the impedance of film 2. Since w1 = 1 − w2,

1/Zn² = (1/|Z2|²)[1 + w2(|Z2|²/|Z1|² − 1)].

When pits on film 1 make w2 small enough for the second term in the bracket to vanish against 1, Zn tends to |Z2|. The noisy film supplies the signal, and the quiet film supplies the impedance.

The circuit shows why. With i2 = 0 the second line of A5 is V = Z2I. All the current through the ammeter enters film 2, and V is the voltage it produces there. The impedance of film 1 decides how much of the pit current reaches the ammeter, but that fraction appears in V and I alike.

7. Numbers for pits on film 1

I take T = 298 K and f = 0.1 Hz. All parameters of the films and pits are assumed: n = 2; exchange currents of 200 nA on film 1 and 50 nA on film 2; capacitances of 20 µF and 10 µF. Then

Rct,1 = 64.2 kΩ and Rct,2 = 257 kΩ,
|Z1| = 50.0 kΩ and |Z2| = 135 kΩ.

Pits start independently at an assumed mean rate λ = 0.05 per second. Each releases the assumed charge q = 2 nC as a current of magnitude (q/τ)exp(−t/τ) with an assumed τ = 1 s. This current is a source: it does not depend on V, and the pits leave Z1 unchanged. Overlapping a pulse with its shifted copy gives the covariance

c(t) = [λq²/(2τ)] exp(−|t|/τ),

and its transform is

S_pit = 2λq²/(1 + ω²τ²) = 2.87 × 10⁻¹⁹ A²/Hz.

The equilibrium source on film 1 has 4kT/Rct,1 = 2.56 × 10⁻²⁵ A²/Hz. The two are independent, so S1 = S_pit + 4kT/Rct,1, while S2 = 4kT/Rct,2.

The linear response needs potentials small against kT/(ne) = 12.8 mV. The mean pit current λq shifts the pair by 5.14 µV in magnitude. One pulse shifts it by at most q/(C1 + C2) = 66.7 µV, reached if no charge leaks away. Each is less than a hundredth of kT/(ne), so I keep the equilibrium values of Rct and of the background sources.

Quiet pair, no pits:
S_V = 4.36 × 10⁻¹⁶ V²/Hz
S_I = 5.40 × 10⁻²⁶ A²/Hz
Zn = 89.9 kΩ

Pits on film 1:
S_V = 3.90 × 10⁻¹⁰ V²/Hz
S_I = 2.13 × 10⁻²⁰ A²/Hz
Zn = 135 kΩ

The same pits on film 2 instead:
Zn = 50.0 kΩ

With pits on film 1, Zn agrees with |Z2|: the correction w2(|Z2|²/|Z1|² − 1) is 1.4 × 10⁻⁶. Moving the pits to film 2 turns the reading into |Z1|. In this model, then, the noise impedance changes by a factor of 2.71 although neither film has changed its impedance.

The pits raise S_V by a factor of 8.9 × 10⁵ over the thermal value 4kT Re[Z1Z2/(Z1 + Z2)]. R2 therefore cannot be used to obtain Re Z from the voltage noise of the pitting pair. R3 still holds, because it compares two responses to the same sources. What it returns here is the impedance modulus of the film without pits.